# A failing check and its repair

Subject: Tracking the Berry-phase polarisation of a Rice–Mele chain during switching.

```python
"""
Result under test: the polarisation change of a gapped Rice-Mele chain is
    dP = -2 e dx / (a S),
where dx is the shift of the centre of the filled band, obtained from the phases
of closed overlap products W joined step by step along the switching path.
Two paths with equal ends, on opposite sides of the gap closing, differ by 2e/S.

Symbols: a period (nm), S area per chain (nm^2), u displacement of site B (nm),
delta level offset (eV; +delta on A, -delta on B), t1 and t2 bonds (eV),
k wave number (1/nm), s path parameter from 0 to 1.
Site A is at 0 and site B at a/2 + u. Two electrons fill the lower band.
"""
import numpy as np
from scipy.constants import e, epsilon_0, hbar, k as k_B, atomic_mass
from scipy.integrate import quad

a, area = 0.40, 0.16
hop, decay = 1.0, 0.05
offset, u0 = 1.5, 0.012
TWO_PI = 2 * np.pi


def bonds(u):
    return hop * np.exp(-u / decay), hop * np.exp(u / decay)


def k_mesh(n):
    return TWO_PI * np.arange(n) / (n * a)


def off_diagonal(value, delta):
    matrix = np.zeros(value.shape + (2, 2), complex)
    matrix[..., 0, 0], matrix[..., 1, 1] = delta, -delta
    matrix[..., 0, 1], matrix[..., 1, 0] = value, value.conj()
    return matrix


def hamiltonian(k, u, delta):
    t1, t2 = bonds(u)
    return off_diagonal(-(t1 + t2 * np.exp(-1j * k * a)), delta)


def velocity(k, u):
    """hbar times the velocity operator, including the orbital positions."""
    t1, t2 = bonds(u)
    g = -(t1 + t2 * np.exp(-1j * k * a))
    slope = 1j * a * t2 * np.exp(-1j * k * a)
    return off_diagonal(slope + 1j * g * (a / 2 + u), 0.0)


def element(left, operator, right):
    return np.einsum("ki,kij,kj->k", left.conj(), operator, right)


def overlap_product(u, delta, n=400, rng=None):
    vectors = np.linalg.eigh(hamiltonian(k_mesh(n), u, delta))[1][:, :, 0]
    if rng is not None:
        vectors = vectors * np.exp(1j * rng.uniform(0, TWO_PI, n))[:, None]
    twist = np.exp(-1j * TWO_PI / (n * a) * np.array([0.0, a / 2 + u]))
    links = np.sum(vectors.conj() * twist * np.roll(vectors, -1, axis=0), axis=1)
    return np.prod(links / np.abs(links))


def straight(s):
    return u0 * (2 * s - 1), offset


def detour(s):
    angle = 0.75 * np.pi + 1.5 * np.pi * s
    return np.sqrt(2) * u0 * np.cos(angle), np.sqrt(2) * offset * np.sin(angle)


def follow(path, steps, n=400):
    """Return raw principal-value centres and branch-tracked centres."""
    w = np.array([overlap_product(*path(s), n) for s in np.linspace(0, 1, steps + 1)])
    raw = -a / TWO_PI * np.angle(w)
    moves = -a / TWO_PI * np.angle(w[1:] * w[:-1].conj())
    return raw, raw[0] + np.concatenate(([0.0], np.cumsum(moves)))


def current_rate(path, s, n=80):
    """Adiabatic rate dx/ds from velocity and perturbation matrix elements."""
    k, step = k_mesh(n), 1e-5
    u, delta = path(s)
    ahead, behind = path(s + step), path(s - step)
    dh = (hamiltonian(k, *ahead) - hamiltonian(k, *behind)) / (2 * step)
    du = (ahead[0] - behind[0]) / (2 * step)
    energy, vec = np.linalg.eigh(hamiltonian(k, u, delta))
    low, high = vec[:, :, 0], vec[:, :, 1]
    product = element(low, velocity(k, u), high) * element(high, dh, low)
    gap = energy[:, 1] - energy[:, 0]
    return np.mean(np.abs(low[:, 1])**2) * du + np.mean(2 * product.imag / gap**2)


def phase_rate_bound(path, s):
    step = 1e-5
    u, delta = path(s)
    ahead, behind = path(s + step), path(s - step)
    du = (ahead[0] - behind[0]) / (2 * step)
    dd = (ahead[1] - behind[1]) / (2 * step)
    dt1, dt2 = (np.array(bonds(ahead[0])) - np.array(bonds(behind[0]))) / (2 * step)
    t1, t2 = bonds(u)
    reach = t1 * (a / 2 + u) + t2 * (a / 2 - u)
    change = np.hypot(dd, abs(dt1) + abs(dt2))
    return TWO_PI / a * (abs(du) + reach * change / (2 * (delta**2 + (t1 - t2)**2)))


def safe_steps(path):
    largest = max(phase_rate_bound(path, s) for s in np.linspace(0, 1, 801))
    return 4 * int(np.ceil(largest / 4)), largest


def open_centre(u, delta, field=0.0):
    """Centre per added cell from dipoles of two open chains."""
    def dipole(cells):
        t1, t2 = bonds(u)
        origin = a * np.arange(cells)
        x = np.column_stack((origin, origin + a / 2 + u)).ravel()
        bond = np.empty(2 * cells - 1)
        bond[0::2], bond[1::2] = -t1, -t2
        h = np.diag(np.tile([delta, -delta], cells) + field * x)
        h += np.diag(bond, 1) + np.diag(bond, -1)
        filled = np.linalg.eigh(h)[1][:, :cells]
        return np.sum(x * np.sum(filled**2, axis=1)) - origin.sum()
    return (dipole(60) - dipole(40)) / 20


def evolve(path, duration=800.0, steps=8000, n=40):
    """Centre displacement from Schroedinger evolution; time in hbar/eV."""
    k, dt = k_mesh(n), duration / steps
    tau = np.linspace(0, 1, steps + 1)
    ramp = tau**3 * (10 - 15 * tau + 6 * tau**2)
    psi = np.linalg.eigh(hamiltonian(k, *path(0.0)))[1][:, :, 0]

    def observe(u):
        return np.mean(element(psi, velocity(k, u), psi).real), np.mean(np.abs(psi[:, 1])**2)

    u_old = path(0.0)[0]
    flow_old, weight_old = observe(u_old)
    moved = 0.0
    for j in range(steps):
        h = hamiltonian(k, *path((ramp[j] + ramp[j + 1]) / 2))
        size = np.sqrt(h[:, 0, 0].real**2 + np.abs(h[:, 0, 1])**2)
        h_psi = np.einsum("kij,kj->ki", h, psi)
        psi = np.cos(size * dt)[:, None] * psi - 1j * (np.sin(size * dt) / size)[:, None] * h_psi
        u_new = path(ramp[j + 1])[0]
        flow, weight = observe(u_new)
        moved += dt * (flow_old + flow) / 2 + (weight_old + weight) / 2 * (u_new - u_old)
        u_old, flow_old, weight_old = u_new, flow, weight
    return moved


def to_polarisation(shift):
    """Electron shift in nm to polarisation in uC/cm2."""
    return -2 * e * shift * 1e-9 / (a * area * 1e-27) * 100


def smallest_gap(path):
    return min(np.ptp(np.linalg.eigvalsh(hamiltonian(k_mesh(80), *path(s))), axis=1).min()
               for s in np.linspace(0, 1, 401))


# Branch tracking with step counts chosen from the derived bound
steps_1, bound_1 = safe_steps(straight)
steps_2, bound_2 = safe_steps(detour)
raw_1, curve_1 = follow(straight, steps_1)
raw_2, curve_2 = follow(detour, steps_2)
shift_1, shift_2 = curve_1[-1] - curve_1[0], curve_2[-1] - curve_2[0]
fine_1, fine_2 = follow(straight, steps_1, 800)[1], follow(detour, steps_2, 800)[1]
limit_1 = (4 * (fine_1[-1] - fine_1[0]) - shift_1) / 3
limit_2 = (4 * (fine_2[-1] - fine_2[0]) - shift_2) / 3
mesh_phase = TWO_PI / a * max(np.abs(fine_1 - curve_1).max(), np.abs(fine_2 - curve_2).max())
assert mesh_phase < 0.01

# Gauge freedom, inversion symmetry and order of the mesh error
rng = np.random.default_rng(4)
assert abs(overlap_product(u0, offset, rng=rng) - overlap_product(u0, offset)) < 1e-10
assert abs(overlap_product(u0, offset) * overlap_product(-u0, offset) - 1) < 1e-10
assert abs(curve_1[steps_1 // 2] - a / 2) < 1e-10
coarse = [np.diff(follow(straight, steps_1, n)[1][[0, -1]])[0] for n in (50, 100, 200)]
mesh_ratio = (coarse[0] - coarse[1]) / (coarse[1] - coarse[2])
assert 3.7 < mesh_ratio < 4.3

# Real-space dipole, adiabatic current and real-time transport
dipole_shift = open_centre(u0, offset) - open_centre(-u0, offset)
assert abs(dipole_shift - limit_1) < 1e-7
nodes, weights = np.polynomial.legendre.leggauss(100)
nodes, weights = (nodes + 1) / 2, weights / 2
current_shifts = []
for path, expected in ((straight, limit_1), (detour, limit_2)):
    rates = np.array([current_rate(path, s) for s in nodes])
    current_shifts.append(weights @ rates)
    assert abs(current_shifts[-1] - expected) < 1e-7
    bounds = np.array([phase_rate_bound(path, s) for s in nodes])
    assert np.all(np.abs(rates) * TWO_PI / a <= bounds)
time_shift = evolve(detour)
assert abs(time_shift - limit_2) < 1e-3 * a

# The two paths differ by one period; careless branch choices fail
assert abs(shift_2 - shift_1 + a) < 1e-9
naive_shift = raw_1[-1] - raw_1[0]
assert abs(naive_shift - shift_1 + a) < 1e-9
one_step = np.diff(follow(detour, 1)[1])[0]
assert abs(one_step - shift_2 - a) < 1e-9

# Electronic response, checked against open chains in a small field
k = k_mesh(80)
energy, vec = np.linalg.eigh(hamiltonian(k, u0, offset))
v_cross = element(vec[:, :, 0], velocity(k, u0), vec[:, :, 1])
response = np.mean(2 * np.abs(v_cross)**2 / (energy[:, 1] - energy[:, 0])**3)
probe = 1e-3
direct = -(open_centre(u0, offset, probe) - open_centre(u0, offset, -probe)) / (2 * probe)
assert abs(direct / response - 1) < 1e-4
chi = 2 * e * response * 1e-18 / (epsilon_0 * a * area * 1e-27)
spontaneous = abs(to_polarisation(shift_1)) / 2
depolarising = spontaneous / 100 / (epsilon_0 * (1 + chi)) / 1e8
field = 0.1  # V/nm, equal to 1 MV/cm
induced = epsilon_0 * chi * field * 1e9 * 100


# Interband tunnelling at the smallest gap of the straight path
def evanescence(level):
    return 2 / a * np.arcsinh(np.sqrt(max(offset**2 - level**2, 0)) / (2 * hop))


trial = 0.5
growth = np.exp(evanescence(trial) * a)
complex_band = np.array([[offset, -hop * (1 - growth)], [-hop * (1 - 1 / growth), -offset]])
assert np.min(np.abs(np.linalg.eigvals(complex_band) - trial)) < 1e-10
tunnel_exponent = 2 / field * quad(evanescence, -offset, offset)[0]

# Thermal carriers and harmonic vibration, with site B displaced equally in every cell
temperature, phonon, mass = 300.0, 0.025, 16.0
gap_1, gap_2 = smallest_gap(straight), smallest_gap(detour)
thermal_log = -gap_1 * e / (2 * k_B * temperature) / np.log(10)
omega = phonon * e / hbar
spread = 1e9 * np.sqrt(hbar / (2 * mass * atomic_mass * omega)
                       / np.tanh(phonon * e / (2 * k_B * temperature)))
points, chances = np.polynomial.hermite_e.hermegauss(9)
reference = overlap_product(u0, offset)
local = [-a / TWO_PI * np.angle(overlap_product(u0 + spread * z, offset) * reference.conj())
         for z in points]
vibration_shift = chances @ np.array(local) / chances.sum()
vibration_percent = 100 * vibration_shift / (shift_1 / 2)


def centre_from_middle(u, delta):
    ratio = overlap_product(u, delta) * overlap_product(0.0, delta).conj()
    return -a / TWO_PI * np.angle(ratio)


offset_percent = 100 * (centre_from_middle(u0, 1.1 * offset) / (shift_1 / 2) - 1)
displacement_percent = 100 * (centre_from_middle(0.9 * u0, offset) / (shift_1 / 2) - 1)

print(f"period a = {a:.2f} nm; area S = {area:.2f} nm2")
print(f"hopping t = {hop:.2f} eV; bond decay length = {decay:.3f} nm")
print(f"level offset = {offset:.2f} eV; end displacement u0 = {u0:.3f} nm")
print(f"bonds at +u0: t1 = {bonds(u0)[0]:.4f} eV, t2 = {bonds(u0)[1]:.4f} eV")
print(f"smallest gap: straight {gap_1:.3f} eV, detour {gap_2:.3f} eV")
print(f"largest phase-rate bound: straight {bound_1:.2f}, detour {bound_2:.2f} rad")
print(f"path steps: straight {steps_1}, detour {steps_2}; k points 400")
for name, raw, curve, steps in (("straight", raw_1, curve_1, steps_1),
                                ("detour", raw_2, curve_2, steps_2)):
    path = straight if name == "straight" else detour
    for quarter in range(5):
        j = quarter * steps // 4
        u, delta = path(quarter / 4)
        print(f"{name} s={quarter / 4:.2f}: u={u:+.4f} nm, offset={delta:+.3f} eV, "
              f"raw x={raw[j]:+.5f} nm, tracked x={curve[j]:+.5f} nm")
print(f"straight shift: overlap product {shift_1:.6f} nm")
print(f"straight shift: mesh limit {limit_1:.6f} nm")
print(f"straight shift: open-chain dipole {dipole_shift:.6f} nm")
print(f"straight shift: adiabatic current {current_shifts[0]:.6f} nm")
print(f"detour shift: overlap product {shift_2:.6f} nm")
print(f"detour shift: adiabatic current {current_shifts[1]:.6f} nm")
print(f"detour shift: time evolution {time_shift:.6f} nm")
print(f"time-evolution duration = {800 * hbar / e * 1e15:.1f} fs")
print(f"detour shift with one step (wrong) = {one_step:.6f} nm")
print(f"straight shift from raw phases (wrong) = {naive_shift:.6f} nm")
print(f"mesh error ratio on doubling k points = {mesh_ratio:.3f}")
print(f"largest phase change from 400 to 800 k points = {mesh_phase:.2e} rad")
print(f"polarisation change, straight = {to_polarisation(shift_1):.3f} uC/cm2")
print(f"polarisation change, detour = {to_polarisation(shift_2):.3f} uC/cm2")
print(f"polarisation change, raw phases (wrong) = {to_polarisation(naive_shift):.3f} uC/cm2")
print(f"polarisation quantum = {abs(to_polarisation(a)):.3f} uC/cm2")
print(f"spontaneous polarisation magnitude = {spontaneous:.3f} uC/cm2")
print(f"mesh-limit correction to change = {to_polarisation(limit_1 - shift_1):.2e} uC/cm2")
print(f"mean dynamical charge of B = {-2 * shift_1 / (2 * u0):.3f} e")
print(f"electronic susceptibility = {chi:.3f} (dimensionless)")
print(f"linear depolarising field without electrodes, half quantum cancelled by fixed end charges = {depolarising:.2f} MV/cm")
print(f"polarisation induced at {field * 10:.1f} MV/cm = {induced:.3f} uC/cm2")
print(f"log10 tunnelling probability at {field * 10:.1f} MV/cm = {-tunnel_exponent / np.log(10):.1f}")
print(f"log10 thermal carrier factor at {temperature:.0f} K = {thermal_log:.1f}")
print(f"vibration inputs: mass {mass:.0f} atomic mass units, quantum {phonon * 1000:.0f} meV")
print(f"harmonic vibration spread = {spread:.4f} nm")
print(f"vibration change of spontaneous polarisation, all cells displaced equally = {vibration_percent:+.2f} percent")
print(f"change for 10 percent larger level offset = {offset_percent:+.2f} percent")
print(f"change for 10 percent smaller displacement = {displacement_percent:+.2f} percent")
print("success")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 197, in <module>
    assert abs(time_shift - limit_2) < 1e-3 * a
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The fault was in the program's time-evolution check, not in the overlap formula, whose detour shift had already agreed with the adiabatic current. The check held the Hamiltonian constant within each time step but integrated the current by a trapezoid rule between step ends; for a small current lagging at the gap frequency ω this has a relative error of about (ω dt)²/12, up to about 3 percent here by estimate, well above the 0.1 percent of a period allowed. The current is now integrated within each step by Simpson's rule with the same constant Hamiltonian, and the displacement of site B is added separately at the jumps between steps. The tested quantity, its tolerance, the ramp and all other tests are unchanged.

Diff:

```diff
@@ -4,5 +4,6 @@
 where dx is the shift of the centre of the filled band, obtained from the phases
 of closed overlap products W joined step by step along the switching path.
-Two paths with equal ends, on opposite sides of the gap closing, differ by 2e/S.
+The two paths tested have equal ends, pass on opposite sides of the gap closing,
+and differ by 2e/S.
 
 Symbols: a period (nm), S area per chain (nm^2), u displacement of site B (nm),
@@ -127,26 +128,28 @@
 
 def evolve(path, duration=800.0, steps=8000, n=40):
-    """Centre displacement from Schroedinger evolution; time in hbar/eV."""
+    """Centre displacement from Schroedinger evolution; time in hbar/eV.
+
+    The Hamiltonian is constant within a step. The current is integrated inside
+    the step by Simpson's rule; site B moves only at the jumps between steps.
+    """
     k, dt = k_mesh(n), duration / steps
     tau = np.linspace(0, 1, steps + 1)
     ramp = tau**3 * (10 - 15 * tau + 6 * tau**2)
     psi = np.linalg.eigh(hamiltonian(k, *path(0.0)))[1][:, :, 0]
-
-    def observe(u):
-        return np.mean(element(psi, velocity(k, u), psi).real), np.mean(np.abs(psi[:, 1])**2)
-
-    u_old = path(0.0)[0]
-    flow_old, weight_old = observe(u_old)
-    moved = 0.0
-    for j in range(steps):
-        h = hamiltonian(k, *path((ramp[j] + ramp[j + 1]) / 2))
-        size = np.sqrt(h[:, 0, 0].real**2 + np.abs(h[:, 0, 1])**2)
-        h_psi = np.einsum("kij,kj->ki", h, psi)
-        psi = np.cos(size * dt)[:, None] * psi - 1j * (np.sin(size * dt) / size)[:, None] * h_psi
-        u_new = path(ramp[j + 1])[0]
-        flow, weight = observe(u_new)
-        moved += dt * (flow_old + flow) / 2 + (weight_old + weight) / 2 * (u_new - u_old)
-        u_old, flow_old, weight_old = u_new, flow, weight
-    return moved
+    u_old, moved = path(0.0)[0], 0.0
+    for s in (ramp[1:] + ramp[:-1]) / 2:
+        u, delta = path(s)
+        moved += np.mean(np.abs(psi[:, 1])**2) * (u - u_old)
+        u_old = u
+        h, v = hamiltonian(k, u, delta), velocity(k, u)
+        size = np.sqrt(delta**2 + np.abs(h[:, 0, 1])**2)
+        half_step = -1j * (np.sin(size * dt / 2) / size)[:, None, None] * h
+        half_step += np.cos(size * dt / 2)[:, None, None] * np.eye(2)
+        middle = np.einsum("kij,kj->ki", half_step, psi)
+        end = np.einsum("kij,kj->ki", half_step, middle)
+        flows = [np.mean(element(state, v, state).real) for state in (psi, middle, end)]
+        moved += dt * (flows[0] + 4 * flows[1] + flows[2]) / 6
+        psi = end
+    return moved + np.mean(np.abs(psi[:, 1])**2) * (path(1.0)[0] - u_old)
 
 
```

After the repair:

```
period a = 0.40 nm; area S = 0.16 nm2
hopping t = 1.00 eV; bond decay length = 0.050 nm
level offset = 1.50 eV; end displacement u0 = 0.012 nm
bonds at +u0: t1 = 0.7866 eV, t2 = 1.2712 eV
smallest gap: straight 3.000 eV, detour 1.384 eV
largest phase-rate bound: straight 1.72, detour 67.48 rad
path steps: straight 4, detour 68; k points 400
straight s=0.00: u=-0.0120 nm, offset=+1.500 eV, raw x=+0.17555 nm, tracked x=+0.17555 nm
straight s=0.25: u=-0.0060 nm, offset=+1.500 eV, raw x=+0.18765 nm, tracked x=+0.18765 nm
straight s=0.50: u=+0.0000 nm, offset=+1.500 eV, raw x=-0.20000 nm, tracked x=+0.20000 nm
straight s=0.75: u=+0.0060 nm, offset=+1.500 eV, raw x=-0.18765 nm, tracked x=+0.21235 nm
straight s=1.00: u=+0.0120 nm, offset=+1.500 eV, raw x=-0.17555 nm, tracked x=+0.22445 nm
detour s=0.00: u=-0.0120 nm, offset=+1.500 eV, raw x=+0.17555 nm, tracked x=+0.17555 nm
detour s=0.25: u=-0.0157 nm, offset=-0.812 eV, raw x=+0.03266 nm, tracked x=+0.03266 nm
detour s=0.50: u=-0.0000 nm, offset=-2.121 eV, raw x=+0.00000 nm, tracked x=+0.00000 nm
detour s=0.75: u=+0.0157 nm, offset=-0.812 eV, raw x=-0.03266 nm, tracked x=-0.03266 nm
detour s=1.00: u=+0.0120 nm, offset=+1.500 eV, raw x=-0.17555 nm, tracked x=-0.17555 nm
straight shift: overlap product 0.048901 nm
straight shift: mesh limit 0.048901 nm
straight shift: open-chain dipole 0.048901 nm
straight shift: adiabatic current 0.048901 nm
detour shift: overlap product -0.351099 nm
detour shift: adiabatic current -0.351099 nm
detour shift: time evolution -0.351100 nm
time-evolution duration = 526.6 fs
detour shift with one step (wrong) = 0.048901 nm
straight shift from raw phases (wrong) = -0.351099 nm
mesh error ratio on doubling k points = 4.000
largest phase change from 400 to 800 k points = 1.13e-06 rad
polarisation change, straight = -24.484 uC/cm2
polarisation change, detour = 175.788 uC/cm2
polarisation change, raw phases (wrong) = 175.788 uC/cm2
polarisation quantum = 200.272 uC/cm2
spontaneous polarisation magnitude = 12.242 uC/cm2
mesh-limit correction to change = -5.65e-05 uC/cm2
mean dynamical charge of B = -4.075 e
electronic susceptibility = 1.725 (dimensionless)
linear depolarising field without electrodes, half quantum cancelled by fixed end charges = 50.75 MV/cm
polarisation induced at 1.0 MV/cm = 0.153 uC/cm2
log10 tunnelling probability at 1.0 MV/cm = -72.2
log10 thermal carrier factor at 300 K = -25.2
vibration inputs: mass 16 atomic mass units, quantum 25 meV
harmonic vibration spread = 0.0108 nm
vibration change of spontaneous polarisation, all cells displaced equally = -2.64 percent
change for 10 percent larger level offset = -6.53 percent
change for 10 percent smaller displacement = -9.78 percent
success
```
